# Flux uniformity on a rotating substrate in molecular-beam epitaxy: test program

```python
"""
Result under test: a substrate turning about its normal in a static flux F(x, y)
receives, per whole turn, the ring mean
    M(r) = F(0) + (r^2/4) Laplacian F(0) + O(r^4),
so linear flux gradients cancel. For a small effusion cell at distance S, tilted
by alpha from the substrate normal, aimed at the centre, emitting as cos^n:
    S   * gradient  / F(0) = 3 sin(alpha)
    S^2 * Laplacian / F(0) = (n + 15) sin(alpha)^2 - 2 (n + 3)
    n = 1: M/F(0) = (1 + p^2 c) / (1 + 2 p^2 c + p^4)^(3/2),
           p = r/S, c = cos(2 alpha).
Lengths are in mm unless a name says otherwise; angles are in radians.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, torr
from scipy.optimize import brentq

S = 200.0                      # source to substrate centre
EDGE = 38.1                    # radius of a 3-inch wafer
TILT = np.radians(35.0)
RATE_NM_H = 1000.0             # growth rate at the centre
RPM = 12.0
PHI = 2 * np.pi * np.arange(720) / 720
UP = np.array([0.0, 0.0, 1.0])
ORIGIN = np.zeros(3)


def beam(points, source, aim, power, normal=UP):
    """Flux from the definition: emission law, incidence cosine, inverse square."""
    ray = points - source
    dist = np.linalg.norm(ray, axis=-1)
    cos_emit = ray @ aim / dist
    cos_incid = -(ray * normal).sum(axis=-1) / dist
    return cos_emit**power * cos_incid / dist**2


def cell_position(tilt, azimuth=0.0):
    return S * np.array([np.sin(tilt) * np.cos(azimuth),
                         np.sin(tilt) * np.sin(azimuth), np.cos(tilt)])


def plane_points(x, y):
    return np.stack(np.broadcast_arrays(x, y, 0.0), axis=-1)


def rel_flux(x, y, tilt, power=1, azimuth=0.0):
    """Flux on the substrate plane divided by its value at the centre."""
    src = cell_position(tilt, azimuth)
    return (beam(plane_points(x, y), src, -src / S, power)
            / beam(ORIGIN, src, -src / S, power))


def turn_mean(r, tilt, power=1):
    return rel_flux(r * np.cos(PHI), r * np.sin(PHI), tilt, power).mean()


def fd_laplacian(tilt, power, h=0.5):
    """S^2 times the relative Laplacian at the centre, by finite differences."""
    total = (rel_flux(h, 0.0, tilt, power) + rel_flux(-h, 0.0, tilt, power)
             + rel_flux(0.0, h, tilt, power) + rel_flux(0.0, -h, tilt, power))
    return (total - 4.0) * (S / h)**2


def laplacian_formula(tilt, power):
    return (power + 15) * np.sin(tilt)**2 - 2 * (power + 3)


def closed_mean(r, tilt):
    p2, c = (r / S)**2, np.cos(2 * tilt)
    return (1 + p2 * c) / (1 + 2 * p2 * c + p2**2)**1.5


# General theorem on a flux unrelated to any cell, with a strong gradient
X, Y = sp.symbols("X Y", real=True)
general = sp.exp(2 * X - Y) * (1 + X * Y + 3 * X**2)
general_lap = float((sp.diff(general, X, 2) + sp.diff(general, Y, 2)).subs({X: 0, Y: 0}))
general_fun = sp.lambdify((X, Y), general, "numpy")
small = 0.01
ring = general_fun(small * np.cos(PHI), small * np.sin(PHI)).mean()
assert abs((ring - 1) / (small**2 / 4) / general_lap - 1) < 2e-3

# Gradient and Laplacian of the cell flux
for n in (1, 2, 3):
    for deg in (20, 35, 60):
        a = np.radians(deg)
        slope = (rel_flux(0.1, 0.0, a, n) - rel_flux(-0.1, 0.0, a, n)) * S / 0.2
        assert abs(slope - 3 * np.sin(a)) < 1e-4
        assert abs(fd_laplacian(a, n) - laplacian_formula(a, n)) < 2e-3

# Tilt at which the Laplacian vanishes
flat_tilt = {}
for n in (1, 3):
    flat_tilt[n] = brentq(lambda a: fd_laplacian(a, n), 0.3, 1.4)
    assert abs(np.sin(flat_tilt[n])**2 - 2 * (n + 3) / (n + 15)) < 1e-4

# Closed ring mean for cosine emission, also far outside the small-radius range
for deg in (20, 35, 45, 60):
    for r in (10.0, EDGE, 100.0):
        a = np.radians(deg)
        assert abs(turn_mean(r, a) - closed_mean(r, a)) < 1e-10


# Measured power laws of the nonuniformity
def exponent(deviation):
    return np.log2(abs(deviation(10.0) / deviation(5.0)))


exp_static = exponent(lambda r: rel_flux(r, 0.0, TILT) - 1)
exp_rotated = exponent(lambda r: turn_mean(r, TILT) - 1)
exp_flat = exponent(lambda r: turn_mean(r, np.pi / 4) - 1)
assert abs(exp_static - 1) < 0.05
assert abs(exp_rotated - 2) < 0.02
assert abs(exp_flat - 4) < 0.02

# Fourth-order coefficient, remainder bound and divergence-theorem identity
sin_a = sp.symbols("sin_a", positive=True)
scaled = (1 - X * sin_a) / (1 - 2 * X * sin_a + X**2 + Y**2)**2


def sym_lap(f):
    return sp.diff(f, X, 2) + sp.diff(f, Y, 2)


lap_expr = sym_lap(scaled)
bilap_expr = sym_lap(lap_expr)
quartic_sym = bilap_expr.subs({X: 0, Y: 0}) / 64
cos2 = 1 - 2 * sin_a**2
assert sp.expand(quartic_sym - (9 * cos2**2 - 3) / 2) == 0
lap_fun = sp.lambdify((X, Y, sin_a), lap_expr, "numpy")
bilap_fun = sp.lambdify((X, Y, sin_a), bilap_expr, "numpy")
p_edge = EDGE / S
radii = np.linspace(0, p_edge, 80)[:, None]
bilap_max = np.abs(bilap_fun(radii * np.cos(PHI), radii * np.sin(PHI), np.sin(TILT))).max()
edge_mean = turn_mean(EDGE, TILT)
quadratic = laplacian_formula(TILT, 1) * p_edge**2 / 4
quartic = float(quartic_sym.subs(sin_a, np.sin(TILT))) * p_edge**4
remainder = edge_mean - 1 - quadratic
bound = bilap_max * p_edge**4 / 64
assert abs(remainder) <= bound
assert abs(remainder - quartic) < 0.2 * abs(quartic)
nodes, weights = np.polynomial.legendre.leggauss(20)
q = (nodes + 1) * p_edge / 2
ring_lap = lap_fun(q[:, None] * np.cos(PHI), q[:, None] * np.sin(PHI), np.sin(TILT)).mean(axis=1)
from_disc = (weights * q * ring_lap).sum() * (p_edge / 2) / p_edge
from_slope = (turn_mean(EDGE + 0.1, TILT) - turn_mean(EDGE - 0.1, TILT)) * S / 0.2
assert abs(from_disc - from_slope) < 1e-5


# Incomplete rotation
def partial_turn_residue(r, turns):
    """Largest departure from the whole-turn mean over all starting angles."""
    steps = 2 * np.pi * turns * (np.arange(4000) + 0.5) / 4000
    worst = 0.0
    for start in PHI[::2]:
        ang = start + steps
        mean = rel_flux(r * np.cos(ang), r * np.sin(ang), TILT).mean()
        worst = max(worst, abs(mean - turn_mean(r, TILT)))
    return worst


def residue_formula(r, turns):
    return 3 * np.sin(TILT) * r / S * abs(np.sin(np.pi * turns)) / (np.pi * turns)


nm_per_turn = RATE_NM_H / 60 / RPM
well_nm = 10.0
well_turns = well_nm / nm_per_turn
assert abs(partial_turn_residue(1.0, well_turns) / residue_formula(1.0, well_turns) - 1) < 0.01
well_residue = partial_turn_residue(EDGE, well_turns)

# Depth modulation of alloy composition from two cells 90 degrees apart
AL = 0.3


def composition_range(r):
    x, y = r * np.cos(PHI), r * np.sin(PHI)
    al = AL * rel_flux(x, y, TILT)
    ga = (1 - AL) * rel_flux(x, y, TILT, azimuth=np.pi / 2)
    frac = al / (al + ga)
    return frac.min(), frac.max()


low, high = composition_range(1.0)
swing_formula = AL * (1 - AL) * np.sqrt(2) * 3 * np.sin(TILT) / S
assert abs((high - low) / 2 / swing_formula - 1) < 0.01
al_low, al_high = composition_range(EDGE)

# Wafer normal inclined to the rotation axis
INCLINE = np.radians(0.5)


def inclined_mean(r):
    """Turn mean at signed distance r along the rising direction of the wafer."""
    cd, sd = np.cos(INCLINE), np.sin(INCLINE)
    pts = np.stack([r * cd * np.cos(PHI), r * cd * np.sin(PHI), np.full(PHI.size, r * sd)], axis=-1)
    nrm = np.stack([-sd * np.cos(PHI), -sd * np.sin(PHI), np.full(PHI.size, cd)], axis=-1)
    src = cell_position(TILT)
    return beam(pts, src, -src / S, 1, nrm).mean() / beam(ORIGIN, src, -src / S, 1)


def incline_term(r):
    return (inclined_mean(r) - inclined_mean(-r)) / 2


incline_formula = 1.5 * INCLINE * (3 * np.cos(TILT) - 1 / np.cos(TILT)) / S
assert abs(incline_term(5.0) / (5.0 * incline_formula) - 1) < 0.02

# Source of finite radius: uniform disc facing the substrate centre
SOURCE_RADIUS = 12.0
centre_src = cell_position(TILT)
aim = -centre_src / S
e1 = np.array([0.0, 1.0, 0.0])
e2 = np.cross(aim, e1)
ring_pts = plane_points(EDGE * np.cos(PHI), EDGE * np.sin(PHI))
g_nodes, g_weights = np.polynomial.legendre.leggauss(6)
disc_edge = disc_centre = 0.0
for node, weight in zip(g_nodes, g_weights):
    rad = SOURCE_RADIUS * np.sqrt((node + 1) / 2)
    for beta in 2 * np.pi * np.arange(24) / 24:
        src = centre_src + rad * (np.cos(beta) * e1 + np.sin(beta) * e2)
        disc_edge += weight * beam(ring_pts, src, aim, 1).mean()
        disc_centre += weight * beam(ORIGIN, src, aim, 1)
disc_mean = disc_edge / disc_centre

# Scattering by background gas; the gas's own mean free path approximates that of the beam atoms
GAS_TORR, GAS_K, DIAMETER_NM = 1e-5, 300.0, 0.5
free_path = 1e3 * k_boltzmann * GAS_K / (
    np.sqrt(2) * np.pi * (DIAMETER_NM * 1e-9)**2 * GAS_TORR * torr)
path = np.linalg.norm(ring_pts - centre_src, axis=-1)
scatter_mean = (rel_flux(EDGE * np.cos(PHI), EDGE * np.sin(PHI), TILT)
                * np.exp(-(path - S) / free_path)).mean()


def pct(value):
    return f"{100 * value:.3f} %"


print(f"source distance S: {S:.0f} mm")
print(f"wafer edge radius: {EDGE:.1f} mm")
print(f"edge radius / S: {p_edge:.4f}")
print(f"cell tilt: {np.degrees(TILT):.0f} deg")
print(f"centre growth rate: {RATE_NM_H:.0f} nm/h")
print(f"rotation: {RPM:.0f} turns/min")
print(f"growth per turn: {nm_per_turn:.3f} nm")
print(f"relative gradient at centre: {100 * 3 * np.sin(TILT) / S:.3f} %/mm")
print(f"S^2 Laplacian/F0, formula: {laplacian_formula(TILT, 1):.4f}")
print(f"S^2 Laplacian/F0, finite difference: {fd_laplacian(TILT, 1):.4f}")
print(f"static flux, near edge / centre: {rel_flux(EDGE, 0.0, TILT):.4f}")
print(f"static flux, far edge / centre: {rel_flux(-EDGE, 0.0, TILT):.4f}")
print(f"linear term at edge: {pct(3 * np.sin(TILT) * p_edge)}")
print(f"rotated edge deviation: {pct(edge_mean - 1)}")
print(f"  r^2 (Laplacian) part: {pct(quadratic)}")
print(f"  r^4 part: {pct(quartic)}")
print(f"  remainder after r^2: {pct(remainder)}")
print(f"  bound on that remainder: {pct(bound)}")
print(f"edge thickness of 1000 nm layer: {1000 * edge_mean:.1f} nm")
print(f"measured exponent, static: {exp_static:.3f}")
print(f"measured exponent, rotated: {exp_rotated:.3f}")
print(f"measured exponent, rotated at 45 deg: {exp_flat:.3f}")
print(f"zero-Laplacian tilt, n=1: {np.degrees(flat_tilt[1]):.2f} deg")
print(f"zero-Laplacian tilt, n=3: {np.degrees(flat_tilt[3]):.2f} deg")
print(f"rotated edge deviation at 45 deg, n=1: {pct(turn_mean(EDGE, np.pi / 4) - 1)}")
print(f"well thickness: {well_nm:.0f} nm")
print(f"turns during well: {well_turns:.2f}")
print(f"well residue at edge, linear formula: {pct(residue_formula(EDGE, well_turns))}")
print(f"well residue at edge, full flux: {pct(well_residue)}")
print(f"turns during 1000 nm layer: {1000 / nm_per_turn:.0f}")
print(f"worst linear residue near that count: "
      f"{pct(3 * np.sin(TILT) * p_edge * nm_per_turn / 1000 / np.pi)}")
print(f"rotated edge deviation, n=3: {pct(turn_mean(EDGE, TILT, 3) - 1)}")
print(f"source disc radius: {SOURCE_RADIUS:.0f} mm")
print(f"rotated edge deviation, disc source: {pct(disc_mean - 1)}")
print(f"wafer inclination: {np.degrees(INCLINE):.1f} deg")
print(f"inclination term at edge, formula: +/- {pct(EDGE * incline_formula)}")
print(f"inclination term at edge, full flux: +/- {pct(incline_term(EDGE))}")
print(f"gas pressure: {GAS_TORR:.0e} Torr")
print(f"gas temperature: {GAS_K:.0f} K")
print(f"collision diameter: {DIAMETER_NM:.1f} nm")
print(f"mean free path of gas molecules: {free_path:.0f} mm")
print(f"rotated edge deviation, with scattering: {pct(scatter_mean - 1)}")
print(f"mean Al fraction: {AL:.2f}")
print(f"Al fraction swing at edge, linear formula: +/- {EDGE * swing_formula:.4f}")
print(f"lowest Al fraction in a turn at edge: {al_low:.4f}")
print(f"highest Al fraction in a turn at edge: {al_high:.4f}")
print("verified")
```

Running it gives:

```
source distance S: 200 mm
wafer edge radius: 38.1 mm
edge radius / S: 0.1905
cell tilt: 35 deg
centre growth rate: 1000 nm/h
rotation: 12 turns/min
growth per turn: 1.389 nm
relative gradient at centre: 0.860 %/mm
S^2 Laplacian/F0, formula: -2.7362
S^2 Laplacian/F0, finite difference: -2.7362
static flux, near edge / centre: 1.3320
static flux, far edge / centre: 0.7045
linear term at edge: 32.780 %
rotated edge deviation: -2.603 %
  r^2 (Laplacian) part: -2.482 %
  r^4 part: -0.128 %
  remainder after r^2: -0.120 %
  bound on that remainder: 0.160 %
edge thickness of 1000 nm layer: 974.0 nm
measured exponent, static: 1.010
measured exponent, rotated: 2.004
measured exponent, rotated at 45 deg: 4.000
zero-Laplacian tilt, n=1: 45.00 deg
zero-Laplacian tilt, n=3: 54.74 deg
rotated edge deviation at 45 deg, n=1: -0.197 %
well thickness: 10 nm
turns during well: 7.20
well residue at edge, linear formula: 0.852 %
well residue at edge, full flux: 0.900 %
turns during 1000 nm layer: 720
worst linear residue near that count: 0.014 %
rotated edge deviation, n=3: -5.588 %
source disc radius: 12 mm
rotated edge deviation, disc source: -2.587 %
wafer inclination: 0.5 deg
inclination term at edge, formula: +/- 0.308 %
inclination term at edge, full flux: +/- 0.312 %
gas pressure: 1e-05 Torr
gas temperature: 300 K
collision diameter: 0.5 nm
mean free path of gas molecules: 2797 mm
rotated edge deviation, with scattering: -2.588 %
mean Al fraction: 0.30
Al fraction swing at edge, linear formula: +/- 0.0974
lowest Al fraction in a turn at edge: 0.2141
highest Al fraction in a turn at edge: 0.4027
verified
```
